# Specular film surfaces do not guarantee bulk resistivity when pockets are tilted: test program

```python
# RESULT UNDER TEST
# A film with perfectly specular walls (normal z, current along x) holds two
# equally filled ellipsoidal pockets whose inverse-mass matrices W differ only
# in the sign of W_xz. If reflection stays inside a pocket, then
#   sigma_film / sigma_bulk = 1 - R (1 - G),  R = W_xz^2 / (W_xx W_zz),
# where, for q > 0, G goes from 0 (thin film) to 1 (thick film).
# delta = thickness / (V tau), V = largest v_z on the Fermi surface,
# tau = collision time, q = chance that a bulk collision switches pocket,
# p = specular fraction of wall reflections, M = inverse of W.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- model parameters (round numbers) ----------
mass_light, mass_y, mass_heavy = 0.3, 0.6, 1.2      # electron masses
tilt_deg = 30.0
fermi_eV, tau_fs = 1.0, 30.0
cell_x_nm, cell_y_nm = 0.30, 0.45                 # centred rectangular cell
temperature_K = 373.0
thin_nm = 5.0

hartree_eV = sc.physical_constants['Hartree energy in eV'][0]
bohr_nm = sc.physical_constants['atomic unit of length'][0] * 1e9
au_velocity = sc.physical_constants['atomic unit of velocity'][0]
fermi = fermi_eV / hartree_eV
tau_s = tau_fs * 1e-15

angle = np.radians(tilt_deg)
rotation = np.array([[np.cos(angle), 0, -np.sin(angle)],
                     [0, 1, 0],
                     [np.sin(angle), 0, np.cos(angle)]])
W = rotation @ np.diag([1/mass_light, 1/mass_y, 1/mass_heavy]) @ rotation.T
M = np.linalg.inv(W)
wxx, wyy, wzz, wxz = W[0, 0], W[1, 1], W[2, 2], W[0, 2]
R = wxz**2 / (wxx * wzz)
b = wxz / wzz
assert abs((1 - R) - 1/(M[0, 0] * wxx)) < 1e-12

# ---------- reflection from the roots of the energy equation ----------
rng = np.random.default_rng(4)
for _ in range(20):
    kx, ky, kz = rng.normal(size=3)
    k = np.array([kx, ky, kz])
    energy = 0.5 * k @ W @ k
    roots = np.roots([wzz/2, wxz*kx, wxx*kx**2/2 + wyy*ky**2/2 - energy])
    other = roots[np.argmax(abs(roots - kz))].real
    v_old, v_new = W @ k, W @ np.array([kx, ky, other])
    assert abs(v_new[2] + v_old[2]) < 1e-6
    assert abs((v_new[0] + v_old[0])/2 - kx/M[0, 0]) < 1e-6

# ---------- derived formulas ----------
def film_ratio(delta, p=1.0, tilt_factor=R):
    """sigma_film/sigma_bulk for q = 1/2 and wall specularity p."""
    def integrand(u):
        e = np.exp(-delta/u)
        layer = (u/delta) * (1 - e)
        keep_even = 1 - layer*(1 - p)/(1 - p*e)
        keep_odd = 1 - layer*(1 + p)/(1 + p*e)
        return ((1 - tilt_factor)*1.5*(1 - u*u)*keep_even
                + tilt_factor*3*u*u*keep_odd)
    return quad(integrand, 0, 1, limit=300, epsabs=1e-11, epsrel=1e-10)[0]

def recovered(delta, q=0.5):
    """G for specular walls and any pocket-switching chance q."""
    m = np.arange(1, 40001, 2)
    kappa = m*np.pi/delta
    A = np.arctan(kappa)/kappa
    c = 1 - 2*q
    return np.sum(8/(np.pi*m)**2 * 3*(1 - A)*(1 - c)/(kappa**2*(1 - c*A)))

# ---------- independent road 1: follow carriers through reflections ----------
def path_ratio(delta, p=1.0, exchange=False, field_z=0.0):
    """Current from paths traced back in time, over the bulk W_xx value.
    Units: tau = 1 and twice the Fermi energy = 1."""
    lower = np.linalg.cholesky(W[::-1, ::-1])
    C = lower[::-1, ::-1]
    assert np.allclose(C @ C.T, W)
    d = delta*np.sqrt(wzz)
    x, wx = np.polynomial.legendre.leggauss(28)
    u_half, wu_half = (x + 1)/2, wx/4
    u = np.concatenate([u_half, -u_half])
    wu = np.concatenate([wu_half, wu_half])
    phi = np.arange(8)*np.pi/4 + 0.1
    xz, wz = np.polynomial.legendre.leggauss(32)
    U, PHI, Z = np.meshgrid(u, phi, d*(xz + 1)/2, indexing='ij')
    weight = wu[:, None, None]/8 * (wz/2)[None, None, :]
    s = np.sqrt(1 - U**2)
    n = np.array([s*np.cos(PHI), s*np.sin(PHI), U])
    k = np.einsum('ij,jabc->iabc', np.linalg.inv(C).T, n)
    kx, kz = k[0], k[2].copy()
    sign = 1.0
    start_vx = wxx*kx + wxz*kz
    gain = np.zeros_like(kx)
    alive = np.ones_like(kx)
    for _ in range(5000):
        vx = wxx*kx + sign*wxz*kz
        vz = sign*wxz*kx + wzz*kz
        time = np.where(vz > 0, Z, d - Z)/abs(vz)
        decay = np.exp(-time)
        gain += alive*(vx + field_z*vz)*(1 - decay)
        alive = alive*decay*p
        if alive.max() < 1e-9:
            break
        Z = np.where(vz > 0, 0.0, d)
        if exchange:
            kz, sign = -kz, -sign
        else:
            kz = -kz - 2*sign*wxz*kx/wzz
    assert alive.max() < 1e-9
    return np.sum(weight*start_vx*gain)/(wxx/3)

path_errors = []
for delta in (0.2, 1.0, 3.0):
    path_errors.append(abs(path_ratio(delta) - film_ratio(delta)))
    path_errors.append(abs(path_ratio(delta, p=0.9) - film_ratio(delta, p=0.9)))
assert max(path_errors) < 2e-3          # quadrature error of grazing paths
exchange_ratio = path_ratio(0.3, exchange=True)
assert abs(exchange_ratio - 1) < 1e-6
single = [path_ratio(t, field_z=-b) for t in (0.3, 3.0)]
bulk_single = (wxx - wxz**2/wzz)/wxx    # one pocket, no transverse current
assert max(abs(np.array(single) - bulk_single)) < 1e-6

# ---------- independent road 2: discretized Boltzmann equation ----------
def discretized_recovery(delta, q, cells=80, half=8):
    x, wx = np.polynomial.legendre.leggauss(half)
    u = np.concatenate([(x + 1)/2, -(x + 1)/2])
    w = np.concatenate([wx, wx])/4
    N, h, c = 2*half, delta/cells, 1 - 2*q
    size = (cells + 1)*N
    A, rhs = np.zeros((size, size)), np.zeros(size)
    for i in range(cells):
        rows = slice(i*N, (i + 1)*N)
        nxt = slice((i + 1)*N, (i + 2)*N)
        mixing = 0.5*c*np.tile(w, (N, 1))
        A[rows, rows] = np.diag(0.5 - u/h) - mixing
        A[rows, nxt] = np.diag(0.5 + u/h) - mixing
        rhs[rows] = u
    for j in range(half):
        A[cells*N + j, j], A[cells*N + j, j + half] = 1, -1
        row = cells*N + half + j
        A[row, cells*N + j], A[row, cells*N + j + half] = 1, -1
    g = np.linalg.solve(A, rhs).reshape(cells + 1, N)
    middle = (g[1:] + g[:-1])/2
    return 3*np.mean(middle @ (w*u))

ordinate_errors = [abs(discretized_recovery(t, q) - recovered(t, q))
                   for t, q in ((1.5, 0.5), (1.5, 0.1), (5.0, 0.05))]
assert max(ordinate_errors) < 3e-3      # finite cells and directions

# ---------- limits, and agreement of series and integral ----------
for delta in (0.2, 1.0, 8.0):
    assert abs(1 - R*(1 - recovered(delta)) - film_ratio(delta)) < 1e-6
assert abs(recovered(0.01)/(0.01**2/4) - 1) < 0.02
assert abs((1 - recovered(60.0))/(3/(2*60.0)) - 1) < 1e-3
assert max(recovered(0.01, q) for q in (0.5, 0.05, 0.005)) < 1e-4
assert recovered(50.0, 0.0) == 0 and discretized_recovery(5.0, 1e-6) < 1e-3
small_q, thick = 0.005, 40.0
length = 1/np.sqrt(6*small_q)
diffusive = 1 - 2*length/thick*np.tanh(thick/(2*length))
assert abs(recovered(thick, small_q) - diffusive) < 0.02

# ---------- independent road 3: subband mass of a hard-wall slab ----------
d_au = thin_nm/bohr_nm
number = np.arange(1, 301)
mm, nn = np.meshgrid(number, number, indexing='ij')
odd = (mm + nn) % 2 == 1
momentum = np.zeros(mm.shape, complex)
momentum[odd] = -1j*4*mm[odd]*nn[odd]/(d_au*(mm[odd]**2 - nn[odd]**2))
def slab_levels(kx):
    H = np.diag(wzz*(number*np.pi/d_au)**2/2 + wxx*kx**2/2) + kx*wxz*momentum
    return np.linalg.eigvalsh(H)[:3]
k_test = 0.1
slab_mass = k_test**2/(2*(slab_levels(k_test) - slab_levels(0.0)))
assert max(abs(slab_mass/M[0, 0] - 1)) < 1e-3

# ---------- worked example ----------
V_au = np.sqrt(2*fermi*wzz)
V_SI = V_au*au_velocity
free_path_nm = V_SI*tau_s*1e9
density_au = 2*(2*fermi)**1.5*np.sqrt(mass_light*mass_y*mass_heavy)/(3*np.pi**2)
density_SI = density_au/(bohr_nm*1e-9)**3
rho_bulk = sc.m_e/(density_SI*sc.e**2*tau_s*wxx)*1e8     # micro-ohm cm
delta_thin = thin_nm/free_path_nm
ratio_thin = film_ratio(delta_thin)

# shadows of the pockets on the surface Brillouin zone
half_x = np.sqrt(2*fermi*M[0, 0])/bohr_nm
half_y = np.sqrt(2*fermi*M[1, 1])/bohr_nm
turn = np.linspace(0, 2*np.pi, 20001)
shape = rotation @ np.array([np.sqrt(mass_light)*np.cos(turn), 0*turn,
                             np.sqrt(mass_heavy)*np.sin(turn)])
assert abs(np.sqrt(2*fermi)*shape[0].max()/bohr_nm - half_x) < 1e-5
gap_x = 2*np.pi/cell_x_nm - 2*half_x
gap_y = 2*np.pi/cell_y_nm - 2*half_y
assert gap_x > 0 and gap_y > 0

# temperature: average over the thermal window at fixed chemical potential
kT_eV = sc.k*temperature_K/sc.e
t_grid = np.linspace(-15, 15, 121)
e_grid = fermi_eV + kT_eV*t_grid
thermal_weight = e_grid**1.5/np.cosh(t_grid/2)**2
thermal_values = np.array([1 - R*(1 - recovered(delta_thin*np.sqrt(fermi_eV/e)))
                           for e in e_grid])
ratio_hot = np.sum(thermal_weight*thermal_values)/np.sum(thermal_weight)

# subbands: density at fixed Fermi energy, and the shift that restores it
def slab_density(level):
    bottoms = wzz*(np.arange(1, 200)*np.pi/d_au)**2/2
    filled = np.clip(level - bottoms, 0, None).sum()
    return 2*np.sqrt(M[0, 0]*mass_y)/np.pi*filled/d_au
density_ratio = slab_density(fermi)/density_au
shift_eV = (brentq(lambda x: slab_density(x) - density_au, fermi, 3*fermi)
            - fermi)*hartree_eV
subbands = int(d_au*np.sqrt(2*fermi/wzz)/np.pi)
spacing_eV = np.pi*V_au/d_au*hartree_eV
broadening_eV = sc.hbar/tau_s/sc.e

print(f"principal masses: {mass_light}, {mass_y}, {mass_heavy} electron masses")
print(f"tilt: {tilt_deg:.0f} deg; Fermi energy: {fermi_eV:.1f} eV; tau: {tau_fs:.0f} fs")
print(f"W_xx, W_zz, W_xz: {wxx:.4f}, {wzz:.4f}, {wxz:.4f} per electron mass")
print(f"M_xx: {M[0,0]:.4f}; 1/W_xx: {1/wxx:.4f} electron masses")
print(f"R: {R:.4f}; thin-film limit 1-R: {1-R:.4f}")
print(f"thin-limit resistivity over bulk: {1/(1-R):.4f}")
print(f"largest v_z: {V_SI:.3e} m/s; V tau: {free_path_nm:.2f} nm")
print(f"carrier density, both pockets: {density_SI*1e-6:.3e} cm^-3")
print(f"bulk resistivity: {rho_bulk:.3f} micro-ohm cm")
print(f"surface cell: {cell_x_nm:.2f} nm x {cell_y_nm:.2f} nm")
print(f"shadow half-widths x, y: {half_x:.2f}, {half_y:.2f} nm^-1")
print(f"gaps between shadows along x, y: {gap_x:.2f}, {gap_y:.2f} nm^-1")
print("d (nm) | delta | G | sigma/bulk | rho (micro-ohm cm) | sigma/bulk at q=0.05")
for d_nm in (5, 10, 20, 50, 200):
    t = d_nm/free_path_nm
    ratio = film_ratio(t)
    rare = 1 - R*(1 - recovered(t, 0.05))
    print(f"{d_nm:4d} | {t:.4f} | {recovered(t):.4f} | {ratio:.4f} | "
          f"{rho_bulk/ratio:.3f} | {rare:.4f}")
print(f"small-q estimate of pocket-diffusion length, at q=0.05: {free_path_nm/np.sqrt(0.3):.1f} nm")
print(f"5 nm, traced paths, sigma/bulk: {path_ratio(delta_thin):.4f}")
print(f"5 nm, thin estimate delta^2/4 of G: {delta_thin**2/4:.4f}")
print(f"exchange of pockets at walls, delta=0.3, sigma/bulk: {exchange_ratio:.6f}")
print(f"single pocket with transverse field, delta=0.3 and 3: {single[0]:.4f}, {single[1]:.4f}")
print(f"single pocket in bulk, no transverse current: {bulk_single:.4f}")
for p in (0.95, 0.9, 0.0):
    print(f"5 nm, p={p:.2f}: sigma/bulk tilted {film_ratio(delta_thin, p):.4f}, "
          f"untilted {film_ratio(delta_thin, p, 0.0):.4f}")
print(f"5 nm at {temperature_K:.0f} K: kT {kT_eV:.4f} eV, change of sigma/bulk {ratio_hot-ratio_thin:.1e}")
print(f"5 nm: occupied subbands per pocket at fixed Fermi energy: {subbands}")
print(f"5 nm: density over bulk at fixed Fermi energy: {density_ratio:.4f}")
print(f"5 nm: Fermi-energy rise that restores density: {shift_eV:.4f} eV")
print(f"5 nm: subband spacing scale at the Fermi energy (lower gaps are smaller) {spacing_eV:.4f} eV; hbar/tau {broadening_eV:.4f} eV")
print(f"slab diagonalization, x mass of 3 subbands: {slab_mass[0]:.5f}, {slab_mass[1]:.5f}, {slab_mass[2]:.5f} electron masses")
print(f"largest error, traced paths against formula: {max(path_errors):.1e}")
print(f"largest error, discretized equation against series: {max(ordinate_errors):.1e}")
print("no test failed")
```

Printed output:

```
principal masses: 0.3, 0.6, 1.2 electron masses
tilt: 30 deg; Fermi energy: 1.0 eV; tau: 30 fs
W_xx, W_zz, W_xz: 2.7083, 1.4583, 1.0825 per electron mass
M_xx: 0.5250; 1/W_xx: 0.3692 electron masses
R: 0.2967; thin-film limit 1-R: 0.7033
thin-limit resistivity over bulk: 1.4219
largest v_z: 7.162e+05 m/s; V tau: 21.49 nm
carrier density, both pockets: 4.221e+21 cm^-3
bulk resistivity: 10.346 micro-ohm cm
surface cell: 0.30 nm x 0.45 nm
shadow half-widths x, y: 3.71, 3.97 nm^-1
gaps between shadows along x, y: 13.52, 6.03 nm^-1
d (nm) | delta | G | sigma/bulk | rho (micro-ohm cm) | sigma/bulk at q=0.05
   5 | 0.2327 | 0.0121 | 0.7069 | 14.637 | 0.7037
  10 | 0.4654 | 0.0428 | 0.7160 | 14.450 | 0.7049
  20 | 0.9308 | 0.1350 | 0.7434 | 13.918 | 0.7094
  50 | 2.3270 | 0.4255 | 0.8295 | 12.473 | 0.7362
 200 | 9.3080 | 0.8389 | 0.9522 | 10.866 | 0.8810
small-q estimate of pocket-diffusion length, at q=0.05: 39.2 nm
5 nm, traced paths, sigma/bulk: 0.7069
5 nm, thin estimate delta^2/4 of G: 0.0135
exchange of pockets at walls, delta=0.3, sigma/bulk: 1.000000
single pocket with transverse field, delta=0.3 and 3: 0.7033, 0.7033
single pocket in bulk, no transverse current: 0.7033
5 nm, p=0.95: sigma/bulk tilted 0.6561, untilted 0.9261
5 nm, p=0.90: sigma/bulk tilted 0.6131, untilted 0.8631
5 nm, p=0.00: sigma/bulk tilted 0.2931, untilted 0.3526
5 nm at 373 K: kT 0.0321 eV, change of sigma/bulk -6.2e-06
5 nm: occupied subbands per pocket at fixed Fermi energy: 6
5 nm: density over bulk at fixed Fermi energy: 0.8895
5 nm: Fermi-energy rise that restores density: 0.0817 eV
5 nm: subband spacing scale at the Fermi energy (lower gaps are smaller) 0.2962 eV; hbar/tau 0.0219 eV
slab diagonalization, x mass of 3 subbands: 0.52500, 0.52500, 0.52500 electron masses
largest error, traced paths against formula: 1.2e-07
largest error, discretized equation against series: 2.2e-05
no test failed
```
